# Elasticity is neutral on splitting a c-axis a+c dislocation

## Two parallel lines that exert no force on each other

Put a screw dislocation along the \(z\) axis of a crystal, with Burgers vector \(\mathbf c=c\hat{\mathbf z}\). Its displacement is \(u_z=c\theta/2\pi\), so its stresses are \(\sigma_{xz}\) and \(\sigma_{yz}\) alone. Beside it place a parallel edge dislocation with \(\mathbf a=a\hat{\mathbf x}\). The force per length on the edge is given by the Peach–Koehler formula, with line direction \(\mathbf t=\hat{\mathbf z}\):

\[
\mathbf F=(\boldsymbol\sigma\mathbf a)\times\mathbf t
=(a\sigma_{xz}\hat{\mathbf z})\times\hat{\mathbf z}=0 .
\]

The vector \(\boldsymbol\sigma\mathbf a\) has no other component because the screw has \(\sigma_{xx}=\sigma_{xy}=0\). The distance between the lines does not matter, nor does the direction from one to the other. Moving them apart costs no elastic work.

This bears on a threading dislocation in a wurtzite crystal such as GaN, with line along the c axis and Burgers vector \(\mathbf a+\mathbf c\). Can it lower its energy by splitting into separate \(\mathbf a\) and \(\mathbf c\) lines? The Burgers-squared rule takes line energy proportional to \(b^2\) and compares

\[
|\mathbf a+\mathbf c|^2=a^2+c^2+2\,\mathbf a\cdot\mathbf c=a^2+c^2 .
\]

With \(a=0.319\) nm and \(c=0.519\) nm both sides are 0.3711 nm². The rule gives a tie. To read the tie as "the dislocation stays whole", or as "it splits freely", is to ask the rule for something it does not contain. Two model crystals with identical Burgers vectors and identical elasticity show this by behaving in opposite ways.

## The line energies

Write the energy per length of a line as \(Kb^2/(4\pi)\,\ln(R/r_0)\) plus a core energy, where \(R\) is an outer radius and \(r_0\) a cutoff. For the screw, the energy density is \(\tfrac12C_{44}(c/2\pi r)^2\). Integration over \(2\pi r\,dr\) gives \(C_{44}c^2/(4\pi)\ln(R/r_0)\), hence \(K_s=C_{44}\).

For the edge, a hexagonal crystal is isotropic in the basal plane, with shear modulus \(C_{66}=(C_{11}-C_{12})/2\). Take the stress function \(\chi=-Dy\ln r\). It is biharmonic, since \(\nabla^2(y\ln r)=2y/r^2\) is harmonic. It gives

\[
\sigma_{xx}+\sigma_{yy}=-\frac{2Dy}{r^2},\quad
\sigma_{yy}=\frac{Dy(x^2-y^2)}{r^4},\quad
\sigma_{xy}=\frac{Dx(x^2-y^2)}{r^4}.
\]

The constant \(D\) follows from the closure failure. Hooke's law in the plane reads \(\sigma_{xx}=2C_{66}\varepsilon_{xx}+C_{12}(\varepsilon_{xx}+\varepsilon_{yy})\), and the sum of the two normal stresses is \((C_{11}+C_{12})(\varepsilon_{xx}+\varepsilon_{yy})\). Therefore

\[
2C_{66}\varepsilon_{xx}=\sigma_{xx}-\nu(\sigma_{xx}+\sigma_{yy}),\qquad
\nu=\frac{C_{12}}{C_{11}+C_{12}} .
\]

Integrate along a line of constant \(y\). The integral of \(\sigma_{yy}\) vanishes, because \((x^2-y^2)/r^4=-\partial_x(x/r^2)\). The integral of \(\sigma_{xx}+\sigma_{yy}\) is \(-2\pi D\) for \(y>0\) and \(+2\pi D\) for \(y<0\). So \(u_x\) changes by \(\mp\pi D(1-\nu)/C_{66}\) from left to right above and below the line. A long, low rectangle traversed counterclockwise takes the lower side forwards and the upper side backwards; its short ends contribute nothing as its length grows. The two sides add:

\[
a=\frac{2\pi D(1-\nu)}{C_{66}} .
\]

On the plane \(y=0\) the shear stress is \(D/x\equiv K_ea/(2\pi x)\). With \(1-\nu=C_{11}/(C_{11}+C_{12})\),

\[
K_e=\frac{2\pi D}{a}=\frac{C_{66}(C_{11}+C_{12})}{C_{11}}
=\frac{C_{11}^2-C_{12}^2}{2C_{11}} .
\]

The work of making the cut, \(\tfrac12a\int_{r_0}^{R}\sigma_{xy}\,dx\), is \(K_ea^2/(4\pi)\ln(R/r_0)\), as required.

For rough GaN-like constants \(C_{11}=390\), \(C_{12}=145\) and \(C_{44}=105\) GPa, \(K_e=168\) GPa and \(K_s=105\) GPa. The factors before the logarithm are 8.49 eV/nm for \(\mathbf a\) and 14.05 eV/nm for \(\mathbf c\). The ratio \(K_e/K_s\) is 1.6, so a tie in \(b^2\) alone would not settle even the elastic question. The absence of a force does.

## The counter-example: one elasticity, two outcomes

Let both dislocations lie in the prism plane that contains \(\mathbf a\) and \(\mathbf c\). In the Peierls–Nabarro model the slip components \(u_a(x)\) and \(u_c(x)\) each rise from zero to a full Burgers vector. The two half-crystals are linear elastic, and the misfit energy per area is

\[
\gamma=\gamma_as_a+\gamma_cs_c+g\,s_as_c,\qquad
s_i=\sin^2\frac{\pi u_i}{b_i},\quad b_a=a,\; b_c=c .
\]

The coupling \(g\) says whether a plane already slipped halfway along \(\mathbf c\) resists slip along \(\mathbf a\) more (\(g>0\)) or less (\(g<0\)). We take \(g>-\min(\gamma_a,\gamma_c)\). Then \(\gamma_a+gs_c\) and \(\gamma_c+gs_a\) stay positive, so a plane resists slip along one vector however far it has slipped along the other.

First set \(g=0\). The elastic stress of the spread slip must balance the misfit restoring stress:

\[
\frac{K_i}{2\pi}\int\frac{u_i'(x')}{x-x'}dx'+\frac{\pi\gamma_i}{b_i}\sin\frac{2\pi u_i}{b_i}=0 .
\]

Try \(u_i=b_i/2+(b_i/\pi)\arctan(x/\zeta_i)\). Its slope is a Lorentzian, for which the principal-value integral is \(b_ix/(x^2+\zeta_i^2)\). The sine equals \(-2x\zeta_i/(x^2+\zeta_i^2)\). Both terms have the same shape in \(x\), and they cancel if

\[
\frac{K_ib_i}{2\pi}=\frac{2\pi\gamma_i\zeta_i}{b_i}
\quad\Longrightarrow\quad \zeta_i=\frac{K_ib_i^2}{4\pi^2\gamma_i}.
\]

The components do not interact, so the centres of \(\mathbf a\) and \(\mathbf c\) may be any distance \(d\) apart at the same energy.

Now switch on a small \(g\). The profiles are stationary, so their adjustment changes the energy only at second order. The first-order change is the coupling evaluated on the old profiles, for which \(s_i=\zeta_i^2/(x^2+\zeta_i^2)\). Each \(s_i\) is \(\pi\zeta_i\) times a normalized Lorentzian, and the convolution of two Lorentzians is a Lorentzian whose width is the sum. Thus

\[
E(d)=g\int s_a(x)\,s_c(x-d)\,dx
=\frac{g\pi\,\zeta_a\zeta_c(\zeta_a+\zeta_c)}{d^2+(\zeta_a+\zeta_c)^2}.
\]

The zero of energy is infinite separation. There \(g\) has no effect, because each line sits where the other slip is a whole period. The energy of splitting, separated minus whole, is

\[
\Delta E=-E(0)=-\frac{g\pi\,\zeta_a\zeta_c}{\zeta_a+\zeta_c}.
\]

Take round model values \(\gamma_a=3\) and \(\gamma_c=4\) J/m². The half widths are \(\zeta_a=0.1444\) nm and \(\zeta_c=0.1791\) nm. For \(|g|=1\) J/m²,

\[
|E(0)|=\frac{\pi(0.1444)(0.1791)}{0.3235}\ \frac{\mathrm J}{\mathrm m^2}\,\mathrm{nm}
=0.251\times6.24\ \frac{\mathrm{eV}}{\mathrm{nm}}=1.57\ \frac{\mathrm{eV}}{\mathrm{nm}} .
\]

When the profiles are relaxed numerically with the centres kept together, \(E(0)\) becomes \(-1.68\) eV/nm for \(g=-1\) J/m² and \(+1.47\) eV/nm for \(g=+1\) J/m². Relaxation lowers the energy in both cases, by 7% and 6% of the first-order magnitude. At \(g=0.1\) J/m² the reduction is 0.7%, as expected of a second-order term.

Next, start both crystals with the centres 0.1 nm apart and minimize the energy without constraint. For \(g=-1\) J/m² the centres return to zero separation. For \(g=+1\) J/m² they move apart; the minimization was stopped once they had passed 1 nm, at 1.19 nm, with the energy down to 0.10 eV/nm. Burgers vectors, elastic constants, \(\gamma_a\) and \(\gamma_c\) were held fixed. No rule built from Burgers vectors and elastic constants can give both answers.

The calculation uses a periodic box of length \(L=164\) nm, which leaves a small error. At \(g=0\), moving \(\mathbf c\) by 1 nm should change nothing, but the energy changes by \(-0.0017\) eV/nm. In a periodic row \(\ln d\) is replaced by \(\ln[(L/\pi)\sin(\pi d/L)]\), which is lower by \(\pi^2d^2/(6L^2)\). Multiplied by \(K_sc^2/2\pi=28.1\) eV/nm, this is 0.0017 eV/nm. It is about 0.1% of the energies that decide the outcome.

## The general statement and its proof

**Statement.** Let parallel straight dislocations \(\mathbf a\) (basal) and \(\mathbf c\) lie along the c axis of an infinite wurtzite crystal that responds linearly outside the cores. Apart from any strain of the cores themselves, their elastic interaction energy is zero for every relative position. The energy of splitting at large separation is

\[
\Delta E=E_{\rm core}(\mathbf a)+E_{\rm core}(\mathbf c)-E_{\rm core}(\mathbf a+\mathbf c),
\]

with one common cutoff \(r_0\), on whose value \(\Delta E\) does not depend. Linear piezoelectricity leaves this unchanged if the cores carry no charge.

**Proof.** Nothing depends on \(z\), so hexagonal symmetry gives

\[
\begin{aligned}
\sigma_{xx}&=C_{11}\partial_xu_x+C_{12}\partial_yu_y, &
\sigma_{yy}&=C_{12}\partial_xu_x+C_{11}\partial_yu_y,\\
\sigma_{xy}&=C_{66}(\partial_xu_y+\partial_yu_x), &
\sigma_{zz}&=C_{13}(\partial_xu_x+\partial_yu_y),\\
\sigma_{xz}&=C_{44}\partial_xu_z, &
\sigma_{yz}&=C_{44}\partial_yu_z .
\end{aligned}
\]

The \(x\) and \(y\) equations of equilibrium contain only \(u_x,u_y\). The \(z\) equation is \(C_{44}\nabla^2u_z=0\). The closure conditions separate too: \(\mathbf a\) prescribes a jump in the first pair and \(\mathbf c\) a jump in \(u_z\). So the \(\mathbf a\) line has \(u_z=0\), and the \(\mathbf c\) line has \(u_x=u_y=0\).

The energy density is quadratic in the strains. Its cross term is the stress of one line contracted with the displacement gradient of the other:

\[
\sigma^{(a)}_{ij}\,\partial_ju^{(c)}_i
=\sigma^{(a)}_{zx}\partial_xu^{(c)}_z+\sigma^{(a)}_{zy}\partial_yu^{(c)}_z=0 ,
\]

because \(\sigma^{(a)}_{zx}=\sigma^{(a)}_{zy}=0\). It vanishes at each point, so its integral vanishes wherever the lines are. The edge does have a stress \(\sigma_{zz}\), up to about 3.3 GPa at 1 nm when \(C_{13}=105\) GPa. It does no work, since the screw has \(\partial_zu_z=0\).

With piezoelectric coupling and a potential \(\varphi(x,y)\), the components that change are

\[
\sigma_{xz}=C_{44}\partial_xu_z+e_{15}\partial_x\varphi,\qquad
D_x=e_{15}\partial_xu_z-\epsilon\,\partial_x\varphi,
\]

and the same with \(y\) for \(x\). The edge also produces \(D_z=e_{31}(\partial_xu_x+\partial_yu_y)\), but this does not vary along \(z\) and adds nothing to \(\nabla\cdot\mathbf D\). Equilibrium and \(\nabla\cdot\mathbf D=0\) become

\[
C_{44}\nabla^2u_z+e_{15}\nabla^2\varphi=0,\qquad
e_{15}\nabla^2u_z-\epsilon\nabla^2\varphi=0 .
\]

The determinant \(-(C_{44}\epsilon+e_{15}^2)\) is not zero, so \(u_z\) and \(\varphi\) are each harmonic. With uncharged cores both lines have \(\varphi=0\), the electric field vanishes, and the cross energy remains zero.

The logarithmic energies now follow. The whole dislocation has \((K_ea^2+K_sc^2)/(4\pi)\ln(R/r_0)\), and the two separated lines have the same sum. For \(r_0=0.5\) nm and \(R=500\) nm each is 155.7 eV/nm. What remains is the difference of core energies. Changing \(r_0\) to \(r_0'\) adds \((K_ea^2+K_sc^2)/(4\pi)\ln(r_0'/r_0)\) to \(E_{\rm core}(\mathbf a+\mathbf c)\) and the same amount to the sum of the other two, so \(\Delta E\) stays fixed. \(\square\)

## A binding energy made by the cutoff

The core energy of one line in the model shows how \(r_0\) enters. Its slip interacts with itself through the mean of \(\ln|x-x'|\) over two Lorentzians, which is \(\ln2\zeta\). Its misfit energy is \(\gamma\pi\zeta=Kb^2/4\pi\), by the formula for \(\zeta\). Hence

\[
E_{\rm core}=\frac{Kb^2}{4\pi}\left[\ln\frac{r_0}{2\zeta}+1\right].
\]

At \(r_0=0.5\) nm the values are 13.16 eV/nm for \(\mathbf a\), 18.73 for \(\mathbf c\) and 30.21 for the whole dislocation with \(g=-1\) J/m². At \(r_0=1\) nm they are 19.04, 28.47 and 45.83. The individual numbers change by many eV/nm, but \(\Delta E\) is 1.68 eV/nm both times.

Suppose instead that each line gets its own cutoff \(r_0=|\mathbf b|\) and that core energies are dropped. With \(|\mathbf a+\mathbf c|=0.609\) nm, splitting then appears to cost

\[
8.49\ln\frac{0.609}{0.319}+14.05\ln\frac{0.609}{0.519}\approx7.75\ \frac{\mathrm{eV}}{\mathrm{nm}} .
\]

This is about five times the core term of the model, and it would bind the dislocation for either sign of \(g\). It is an assumption about core energies that has entered through the cutoff.

## Where neutrality fails

**Tilted lines.** Let the line lean from c towards \(\mathbf a\) by an angle \(\vartheta\). The energy factor is now a matrix \(\mathbf K\). In an isotropic solid with shear modulus \(\mu\) and Poisson ratio \(\nu\), the screw part of a Burgers vector has factor \(\mu\) and the edge part \(\mu/(1-\nu)\), so

\[
\mathbf K=\mu\,\mathbf t\mathbf t+\frac{\mu}{1-\nu}(\mathbf 1-\mathbf t\mathbf t),\qquad
\mathbf a\cdot\mathbf K\mathbf c=-\frac{\mu\nu}{1-\nu}\,ac\sin\vartheta\cos\vartheta .
\]

The cross energy of two lines at distance \(d\) can depend on lengths only through \(R/d\), since its density is integrable at each core. Far outside the pair, each factor \(e\) in radius adds \(2\,\mathbf a\cdot\mathbf K\mathbf c/(4\pi)\). The interaction is therefore \((\mathbf a\cdot\mathbf K\mathbf c/2\pi)\ln(R/d)\) plus a function of direction, and the radial force is \(\mathbf a\cdot\mathbf K\mathbf c/(2\pi d)\).

For the full hexagonal tensor, with \(C_{33}=400\) GPa, \(\mathbf K\) follows from the Barnett–Lothe angular integral. At \(+5^\circ\) the coefficient \(\mathbf a\cdot\mathbf K\mathbf c/2\pi\) is \(-0.469\) eV/nm, an attraction: opening the pair from 1 to 10 nm costs 1.08 eV/nm. At \(-5^\circ\) the same opening gains 1.08 eV/nm. At \(1^\circ\) the change is 0.22 eV/nm. A lean of a few degrees thus competes with the core term, and its sign depends on which way the line leans.

**Nonlinear elasticity.** If the separation lies in the prism plane, reflection in that plane leaves both lines in place. In wurtzite this is a glide reflection with a shift of \(c/2\) along the lines, which does not move them. The reflection keeps \(\mathbf a\) and \(\mathbf c\) but reverses the Burgers circuit, so both Burgers vectors change sign. Energy terms of third order in the Burgers vectors are odd under this change and must vanish. Off that plane they survive: the dilatation of the edge times the squared strain of the screw integrates to \(\ln(d/r_0)/d\). In the plane, fourth-order terms are allowed. The product of the squared strains of the two lines, for example, is largest near the cores, and its integral varies as \(\ln(d/r_0)/d^2\).

**Core shear.** Wurtzite is polar, so symmetry allows the core of the edge to carry a small shear strain \(\varepsilon_{yz}\) of its own. The stress \(\sigma_{yz}\) of the screw acts on it even when the separation lies in the prism plane, and the energy falls only as \(1/d\). The core model above leaves this out, and its size in GaN would have to come from an atomistic calculation. It vanishes at large separation, so it does not alter the expression for \(\Delta E\).

**Core dilatation.** Off the prism plane the edge exerts a pressure. At 2 nm directly above or below it this is 3.40 GPa in magnitude. If the screw core is dilated equally in all directions, by an assumed volume per length of 0.02 nm², the energy is 0.42 eV/nm in magnitude and falls as \(1/d\). An expanded core is drawn to the tension side of the edge and repelled from the other. This exceeds the model's core tail, which is already down to 0.15 eV/nm at 1 nm.

## Reading the result for GaN

The lattice and elastic constants above are model inputs chosen close to those of GaN. The amplitudes \(\gamma_a\), \(\gamma_c\) and \(g\) are not: they are round numbers, and the example does not say whether GaN keeps its \(\mathbf a+\mathbf c\) dislocations whole. Deciding the split into \(\mathbf a\) and \(\mathbf c\) requires core energies from an atomistic calculation, with the same cutoff and the same chemical conditions for all three lines. Other paths, such as dissociation into partial dislocations bounding a stacking fault, lie outside this analysis. The continuum model also lacks the lattice friction that can hold a pair at a separation where the energy is not lowest.

Among the neglected effects sized here, line tilt and off-plane dilatation are the largest on average along the line. Core charge is weaker but reaches far. With an assumed 0.1 electron per length \(c\) on each line and \(10^{17}\) donors per cm³, the Coulomb repulsion, cut off at a depletion radius of 25 nm, is about 0.04 eV/nm at 1 nm and 0.02 eV/nm at 5 nm. These values fit screening at 1300 K; at 300 K the first is nearer 0.03 eV/nm. To first order in \(g\), the core tail at 5 nm is only 0.0065 eV/nm, but it is steeper. The repulsion varies as \(-0.0113\ln d\) eV/nm, so its force at 5 nm is \(0.0113/5=0.0023\) eV/nm². The tail falls as \(1/d^2\), so its force is about \(2\times0.0065/5=0.0026\) eV/nm². The two are nearly equal there. Somewhat farther out charge has the larger force, since it falls as \(1/d\) and the tail's as \(1/d^3\). The \(1/d\) law holds only inside the screening length, 12 nm at 300 K and 24 nm at 1300 K for this doping; beyond it the force falls much faster. A free surface disturbs the stresses between the lines mainly to a depth of order \(d\). There the traction of the screw must be cancelled. For separation in the prism plane, equilibrium integrated over depth gives a total glide force \(C_{44}ac/4\pi\) on the edge, independent of \(d\) while \(d\ll h\), and pointing the same way on both sides of the screw, so that it attracts the edge on one side and repels it on the other. Averaged over a film of thickness \(h\), the energy is \(C_{44}ac\,d/(4\pi h)\), which is 0.004 eV/nm for \(h=2\) µm and \(d=1\) nm. The averaged force, 0.004 eV/nm², exceeds both forces just compared at 5 nm. The average also hides how local the effect is: most of the 8.6 eV at \(d=1\) nm lies within a depth \(d\), where it exceeds the core term of the model. In a free-standing film the two faces cancel if piezoelectricity is left out: reflection in the midplane reverses \(\mathbf c\) but keeps \(\mathbf a\), so an energy proportional to both must vanish.

At a growth temperature of roughly 1300 K, \(kT=0.11\) eV, while the model's splitting energies are 0.87 and \(-0.76\) eV per length \(c\). Heat would therefore not hide a core preference of this size over a segment several lattice periods long. A core difference ten times smaller could be outweighed by a lean of one degree. The remaining values are in the numerical output.

## Numbers as computed

```
a, c, |a+c| (nm): 0.319, 0.519, 0.6092
a^2+c^2 and |a+c|^2 (nm^2): 0.3711, 0.3711
C11, C12, C13, C33, C44 (GPa, rough): 390.0, 145.0, 105.0, 400.0, 105.0
e15, e31, e33 (C/m^2, rough): -0.3, -0.4, 0.7; permittivity 9.5
K_edge, K_screw (GPa): 168.04, 105.00
largest a-c force at 1 nm, line along c (GPa nm): 0.0e+00
largest sigma_zz of the edge at 1 nm (GPa): 3.34
largest piezoelectric cross term in K: 0.0e+00
log prefactors of a, c, a+c (eV/nm): 8.49, 14.05, 22.54
cutoffs r0, R (nm): 0.5, 500.0
elastic energy of a+c, and of a plus c (eV/nm): 155.7, 155.7
false binding from r0=|b| for each line (eV/nm): 7.75
gamma_a, gamma_c (J/m^2, model): 3.0, 4.0
half widths zeta_a, zeta_c (nm): 0.1444, 0.1791
r0=0.5 nm: core energies a, c, a+c at g=-1, a+c at g=+1 (eV/nm): 13.16, 18.73, 30.21, 33.36
r0=1.0 nm: core energies a, c, a+c at g=-1, a+c at g=+1 (eV/nm): 19.04, 28.47, 45.83, 48.99
neutrality error at g=0, d=1 nm (eV/nm): -0.0017
g=0.1 J/m^2: relaxed/first-order energy: 0.9934
g=-1 J/m^2: E(0) first order, relaxed (eV/nm): -1.568, -1.682
  splitting energy, relaxed: 1.682 eV/nm = 0.873 eV per length c
g=+1 J/m^2: E(0) first order, relaxed (eV/nm): 1.568, 1.472
  splitting energy, relaxed: -1.472 eV/nm = -0.764 eV per length c
start offset 0.1 nm, g=-1: final separation (nm): 0.0000
start offset 0.1 nm, g=+1: separation when stopped (nm): 1.19
  energy then (eV/nm): 0.100
first-order core tail, |g|=1, d=1.0 nm (eV/nm): 0.1485
first-order core tail, |g|=1, d=5.0 nm (eV/nm): 0.0065
Neglected effects, sized:
tilt +1 deg towards a: a.K.c/(2 pi) = -0.095 eV/nm; energy change from 1 to 10 nm = 0.218 eV/nm
tilt +5 deg towards a: a.K.c/(2 pi) = -0.469 eV/nm; energy change from 1 to 10 nm = 1.080 eV/nm
tilt -5 deg towards a: a.K.c/(2 pi) = 0.469 eV/nm; energy change from 1 to 10 nm = -1.080 eV/nm
edge pressure 2 nm off the glide plane (GPa): 3.40
  times assumed core dilatation 0.02 nm^2 (eV/nm): 0.425
assumed core charge 0.1 e per c, donors 1e+17 cm^-3: depletion radius 24.8 nm
  Coulomb repulsion at 1.0 nm (eV/nm): 0.0361
  Coulomb repulsion at 5.0 nm (eV/nm): 0.0180
free surface, film 2000 nm, d=1 nm, order of size (eV/nm): 0.0086
outer boundary, d=1 nm, order of size (eV/nm): 9.0e-05
kT at 1300 K (eV): 0.112
```
